# Why Buffer Resistivity Can Set the Recovery Energy in Carbon-Doped GaN: a program that tests the result

```python
"""Recovery of a carbon-doped GaN buffer after a substrate-bias stress.

Result under test: tau = eps*rho*(1 + L/(d1+d2)), where rho is the
resistivity of the p-type carbon-doped layer, L its thickness, d1 and d2 the
insulating gaps to channel and substrate, eps the permittivity. The activation
energy of tau is that of rho. Independent road: Poisson equation plus hole
drift-diffusion with explicit emission from and capture by the acceptors.
Free holes are quasi-steady (capture takes about 1 ps, recovery far longer).
Units inside the program: cm, s, V, K, C; energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
kB = const.k / const.e
eps = 9.0 * const.epsilon_0 / 100.0       # F/cm
N_A, N_D = 1.0e19, 4.0e18                 # acceptors, donors (cm^-3)
E_A, E_gap = 0.90, 3.40                   # acceptor level, band gap (eV)
m_hole, m_electron = 1.5, 0.2             # density-of-states masses
mu_300, mu_power = 10.0, 2.0              # hole mobility and its T power
capture_0 = 3.0e-7                        # hole capture coefficient (cm^3/s)
L0, d1, d2 = 2.0e-4, 0.2e-4, 1.8e-4       # cm
V_stress = 20.0
sigma_true = 1.0e-15                      # assumed electron cross-section


def band_density(mass, T):
    value = 2 * (2 * np.pi * mass * const.m_e * const.k * T / const.h**2)**1.5
    return value * 1e-6


def p_one(T):
    return band_density(m_hole, T) / 4 * np.exp(-E_A / (kB * T))


def mobility(T, barrier=0.0):
    activated = np.exp(-barrier / kB * (1 / T - 1 / 300.0))
    return mu_300 * (T / 300.0)**(-mu_power) * activated


def neutral_hole_density(T):
    """Hole density from full charge neutrality, solved for the Fermi level."""
    kT = kB * T

    def charge(E_F):
        p = band_density(m_hole, T) * np.exp(-E_F / kT)
        n = band_density(m_electron, T) * np.exp(-(E_gap - E_F) / kT)
        ionized = N_A / (1 + 4 * np.exp((E_A - E_F) / kT))
        return (p - n + N_D - ionized) / N_A

    E_F = brentq(charge, 0.3, 2.0, xtol=1e-13)
    return band_density(m_hole, T) * np.exp(-E_F / kT)


def resistivity(T, barrier=0.0):
    return 1 / (q * mobility(T, barrier) * neutral_hole_density(T))


def tau_formula(T, L=L0, barrier=0.0):
    return eps * resistivity(T, barrier) * (1 + L / (d1 + d2))


def bernoulli(x):
    small = np.abs(x) < 1e-7
    safe = np.where(small, 1.0, x)
    return np.where(small, 1 - x / 2, safe / np.expm1(safe))


def simulate(T, L=L0, capture=capture_0, barrier=0.0):
    """Stress, then recovery; returns 1/e time, times, lost channel density."""
    step = 2.0e-7
    cells = int(round(L / step))
    W = d1 + L + d2
    x = d1 + (np.arange(cells) + 0.5) * step
    mu = mobility(T, barrier)
    diffusion = mu * kB * T
    emission = capture * p_one(T)         # detailed balance

    def plate_charge(occupied, voltage):
        rho_charge = q * (N_D - N_A + N_A * occupied)
        moment = np.sum(rho_charge * (W - x)) * step
        return (eps * voltage - moment) / W, rho_charge

    def rate(t, occupied, voltage):
        plate, rho_charge = plate_charge(occupied, voltage)
        field = (plate + step * np.cumsum(rho_charge)[:-1]) / eps
        u = field * step / (kB * T)
        forward = diffusion / step**2 * bernoulli(-u)
        backward = diffusion / step**2 * bernoulli(u)
        matrix = np.zeros((3, cells))
        matrix[1] = capture * N_A * (1 - occupied)
        matrix[1, :-1] += forward
        matrix[1, 1:] += backward
        matrix[0, 1:] = -backward
        matrix[2, :-1] = -forward
        p = solve_banded((1, 1), matrix, emission * N_A * occupied)
        flux = forward * p[:-1] - backward * p[1:]
        change = np.zeros(cells)
        change[:-1] -= flux
        change[1:] += flux
        return change / N_A

    unit = eps * resistivity(T, barrier)  # only sets the time span
    start = np.full(cells, 1 - N_D / N_A)
    stress = solve_ivp(rate, (0, 20 * unit), start, args=(V_stress,),
                       rtol=1e-6, atol=1e-8)
    assert stress.success
    times = np.linspace(0, 30 * unit, 1501)
    relax = solve_ivp(rate, (0, times[-1]), stress.y[:, -1], args=(0.0,),
                      t_eval=times, rtol=1e-6, atol=1e-8)
    assert relax.success
    lost = np.array([plate_charge(y, 0.0)[0] for y in relax.y.T]) / q
    ratio = lost / lost[0]
    assert ratio[-1] < np.exp(-1)
    k = int(np.argmax(ratio < np.exp(-1)))
    part = (ratio[k - 1] - np.exp(-1)) / (ratio[k - 1] - ratio[k])
    return times[k - 1] + part * (times[k] - times[k - 1]), times, lost


def slope(T, values):
    return np.polyfit(1 / (kB * T), np.log(values), 1)[0]


# Hole density: neutrality solution against the compensated-acceptor formula.
temps = np.array([300.0, 340.0, 380.0])
for T in temps:
    p_formula = (N_A - N_D) / N_D * p_one(T)
    assert abs(neutral_hole_density(T) / p_formula - 1) < 1e-5

# Recovery time, channel loss and shape of the decay.
runs = [simulate(T) for T in temps]
tau_sim = np.array([r[0] for r in runs])
tau_law = np.array([tau_formula(T) for T in temps])
# Tolerance: charge layers and drift length are a few nm out of 2000 nm.
assert np.all(np.abs(tau_sim / tau_law - 1) < 0.03)
W0 = d1 + L0 + d2
S0 = eps * V_stress / (d1 + d2)
loss_law = S0 * L0 / (q * W0)
_, times, lost = runs[0]
assert abs(lost[0] / loss_law - 1) < 0.03
curve_error = np.max(np.abs(lost / lost[0] - np.exp(-times / tau_law[0])))
assert curve_error < 0.03

# Activation energies.
E_tau = slope(temps, tau_sim)
E_rho = slope(temps, np.array([resistivity(T) for T in temps]))
E_read = slope(temps, tau_sim * temps**2)
kT_mean = kB / np.mean(1 / temps)
assert abs(E_tau - E_rho) < 0.005
assert abs(E_tau - (E_A + (1.5 - mu_power) * kT_mean)) < 0.005
assert abs(E_read - (E_A - (mu_power + 0.5) * kT_mean)) < 0.005

# Causal tests: thickness, capture coefficient, mobility barrier.
tau_thin = simulate(300.0, L=L0 / 2)[0]
assert abs(tau_thin / tau_formula(300.0, L=L0 / 2) - 1) < 0.04
tau_slow_capture = simulate(300.0, capture=capture_0 / 10)[0]
# Tolerance: the drift length is now about 40 nm out of 2000 nm.
assert abs(tau_slow_capture / tau_sim[0] - 1) < 0.08
barrier = 0.15
ends = temps[[0, 2]]
tau_barrier = simulate(380.0, barrier=barrier)[0]
E_barrier = slope(ends, np.array([tau_sim[0], tau_barrier]))
E_plain = slope(ends, tau_sim[[0, 2]])
assert abs(E_barrier - E_plain - barrier) < 0.01
# With very weak capture the drift length exceeds L and the law must fail.
tau_weak = simulate(300.0, capture=capture_0 / 1000)[0]
assert tau_weak > 1.3 * tau_law[0]

# Conduction as repeated emission, drift and recapture.
T = 300.0
kT = kB * T
p300 = neutral_hole_density(T)
E_bulk = V_stress / W0
emission_300 = capture_0 * p_one(T)
drift = mobility(T) * E_bulk / (capture_0 * N_D)
hop_flux = emission_300 * (N_A - N_D) * drift
assert abs(hop_flux / (mobility(T) * p300 * E_bulk) - 1) < 1e-4
shift = S0 / (q * (N_A - N_D))

# Mistaken reading as an electron trap, and true electron emission.
v_n = 100 * np.sqrt(3 * const.k * T / (m_electron * const.m_e))
N_c = band_density(m_electron, T)
sigma_read = np.exp(E_read / kT) / (tau_sim[0] * v_n * N_c)
tau_electron = np.exp((E_gap - E_A) / kT) / (sigma_true * v_n * N_c)

# Sizes of neglected effects.
spacing = N_D**(-1 / 3)
arg = E_bulk * spacing / (2 * kT)
poole = np.sinh(arg) / arg
well_radius = np.sqrt(q / (4 * np.pi * eps * E_bulk))
pf_shift = np.sqrt(q * E_bulk / (np.pi * eps))
arg_high = 10 * arg
poole_high = np.sinh(arg_high) / arg_high
built_in = E_gap - E_A
built_width = eps * built_in / d1 / (q * (N_A - N_D))

print(f"acceptors, donors: {N_A:.1e}, {N_D:.1e} cm^-3")
print(f"acceptor level, gap: {E_A:.2f}, {E_gap:.2f} eV")
print(f"relative permittivity: {eps*100/const.epsilon_0:.1f}")
print(f"hole, electron mass: {m_hole:.1f}, {m_electron:.1f} m_e")
print(f"hole mobility 300 K: {mu_300:.1f} cm2/Vs, T power -{mu_power:.1f}")
print(f"hole capture coefficient: {capture_0:.1e} cm3/s")
print(f"L, d1, d2: {L0*1e7:.0f}, {d1*1e7:.0f}, {d2*1e7:.0f} nm")
print(f"stress voltage: {V_stress:.0f} V")
print(f"N_v at 300 K: {band_density(m_hole, T):.3e} cm^-3")
print(f"p1 at 300 K: {p_one(T):.3e} cm^-3")
print(f"hole density 300 K: {p300:.3e} cm^-3")
print(f"resistivity 300 K: {resistivity(T):.3e} ohm cm")
print(f"eps*rho 300 K: {eps*resistivity(T):.2f} s")
print(f"geometry factor: {1+L0/(d1+d2):.3f}")
print(f"face charge S after stress: {S0*1e6:.4f} uC/cm2")
print(f"face charge S/q: {S0/q:.3e} cm^-2")
print(f"channel loss, formula: {loss_law:.3e} cm^-2")
print(f"channel loss, simulation: {lost[0]:.3e} cm^-2")
for Ti, ts, tl in zip(temps, tau_sim, tau_law):
    print(f"tau {Ti:.0f} K: simulation {ts:.4g} s, formula {tl:.4g} s")
print(f"largest decay-curve difference: {curve_error:.4f} of initial loss")
print(f"energy from ln tau: {E_tau:.4f} eV")
print(f"energy of resistivity: {E_rho:.4f} eV")
print(f"energy from ln(tau T^2): {E_read:.4f} eV")
print(f"mean kT of the fit: {kT_mean:.5f} eV")
print(f"apparent electron cross-section: {sigma_read:.2e} cm2")
print(f"assumed true electron cross-section: {sigma_true:.1e} cm2")
print(f"electron emission time from carbon: {tau_electron:.1e} s")
print(f"hole emission time, one acceptor: {1/emission_300:.1f} s")
print(f"drift length before recapture: {drift*1e7:.2f} nm")
print(f"mean hole displacement needed: {shift*1e7:.3f} nm")
print(f"tau, L halved: {tau_thin:.2f} s (simulation)")
print(f"formula, L halved: {tau_formula(T, L=L0/2):.2f} s")
print(f"tau, capture/10: {tau_slow_capture:.2f} s")
print(f"hole emission time, capture/10: {10/emission_300:.0f} s")
print(f"tau, capture/1000: {tau_weak:.1f} s")
print(f"drift length, capture/1000: {drift*1e10:.0f} nm")
print(f"added mobility barrier: {barrier:.2f} eV")
print(f"two-point energy without barrier: {E_plain:.4f} eV")
print(f"two-point energy with barrier: {E_barrier:.4f} eV")
print(f"initial bulk recovery field: {E_bulk*1e-6:.3f} MV/cm")
print(f"largest gap field: {V_stress/(d1+d2)*1e-6:.3f} MV/cm")
print(f"hole drift velocity: {mobility(T)*E_bulk:.2e} cm/s")
print(f"ionized-acceptor spacing: {spacing*1e7:.2f} nm")
print(f"isolated-well barrier radius: {well_radius*1e7:.2f} nm")
print(f"overlapping-well conduction factor, barrier top fixed midway: {poole:.3f}")
print(f"overestimate with top still fixed midway, at {10*V_stress:.0f} V: {poole_high:.1f}")
print(f"isolated-well barrier lowering: {pf_shift:.4f} eV")
print(f"isolated-well emission factor, straight along the field only: {np.exp(pf_shift/kT):.1f}")
print(f"built-in voltage, rough: {built_in:.2f} V")
print(f"built-in depletion in layer: {built_width*1e7:.2f} nm")
print("tests ok")
```

It prints:

```
acceptors, donors: 1.0e+19, 4.0e+18 cm^-3
acceptor level, gap: 0.90, 3.40 eV
relative permittivity: 9.0
hole, electron mass: 1.5, 0.2 m_e
hole mobility 300 K: 10.0 cm2/Vs, T power -2.0
hole capture coefficient: 3.0e-07 cm3/s
L, d1, d2: 2000, 200, 1800 nm
stress voltage: 20 V
N_v at 300 K: 4.610e+19 cm^-3
p1 at 300 K: 8.756e+03 cm^-3
hole density 300 K: 1.313e+04 cm^-3
resistivity 300 K: 4.752e+13 ohm cm
eps*rho 300 K: 37.87 s
geometry factor: 2.000
face charge S after stress: 0.0797 uC/cm2
face charge S/q: 4.974e+11 cm^-2
channel loss, formula: 2.487e+11 cm^-2
channel loss, simulation: 2.474e+11 cm^-2
tau 300 K: simulation 75.76 s, formula 75.74 s
tau 340 K: simulation 1.341 s, formula 1.342 s
tau 380 K: simulation 0.05587 s, formula 0.05593 s
largest decay-curve difference: 0.0002 of initial loss
energy from ln tau: 0.8857 eV
energy of resistivity: 0.8855 eV
energy from ln(tau T^2): 0.8278 eV
mean kT of the fit: 0.02903 eV
apparent electron cross-section: 1.81e-14 cm2
assumed true electron cross-section: 1.0e-15 cm2
electron emission time from carbon: 1.7e+31 s
hole emission time, one acceptor: 380.7 s
drift length before recapture: 4.17 nm
mean hole displacement needed: 0.829 nm
tau, L halved: 57.00 s (simulation)
formula, L halved: 56.80 s
tau, capture/10: 77.54 s
hole emission time, capture/10: 3807 s
tau, capture/1000: 327.9 s
drift length, capture/1000: 4167 nm
added mobility barrier: 0.15 eV
two-point energy without barrier: 0.8857 eV
two-point energy with barrier: 1.0350 eV
initial bulk recovery field: 0.050 MV/cm
largest gap field: 0.100 MV/cm
hole drift velocity: 5.00e+05 cm/s
ionized-acceptor spacing: 6.30 nm
isolated-well barrier radius: 5.66 nm
overlapping-well conduction factor, barrier top fixed midway: 1.063
overestimate with top still fixed midway, at 200 V: 36.3
isolated-well barrier lowering: 0.0566 eV
isolated-well emission factor, straight along the field only: 8.9
built-in voltage, rough: 2.50 V
built-in depletion in layer: 1.04 nm
tests ok
```
